# Gas-Phase Acidity from Bond Energy, Hydrogen Ionization and Radical Electron Affinity: a numerical check

```python
# Result under test, for an acid AH in the gas phase at 0 K:
#   dH_acid = D(A-H) + IE(H) - EA(A)
# D: bond dissociation energy; IE: ionization energy of hydrogen;
# EA = E(A) - E(A-): electron affinity of the conjugate radical A.
# Example: AH = OH, A = O. The heterolytic energy is also found as the
# electrostatic work of switching off the proton charge in OH.
# Thermal terms are tested by level sums and the Gibbs-Helmholtz relation.
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, scf, cc, mp, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10
RYDBERG = const.physical_constants["Rydberg constant times hc in eV"][0]
AMU_ME = const.atomic_mass / const.m_e
K_EV = const.k / const.e
DZ = {"O": "aug-cc-pvdz", "H": "cc-pvdz"}
TZ = {"O": "aug-cc-pvtz", "H": "cc-pvtz"}


def run_uhf(mol, guess=None):
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    if not mf.converged:
        better = mf.newton().run().make_rdm1()
        mf.kernel(dm0=better)
    assert mf.converged
    return mf


def mp2_total(mf):
    return mp.MP2(mf, frozen=1).run().e_tot


def energies(atom, charge, spin):
    """Total energies in hartree; 'best' is CCSD(T)/DZ + MP2 (TZ - DZ)."""
    small = run_uhf(gto.M(atom=atom, charge=charge, spin=spin,
                          basis=DZ, verbose=0))
    large = run_uhf(gto.M(atom=atom, charge=charge, spin=spin,
                          basis=TZ, verbose=0))
    solver = cc.UCCSD(small, frozen=1)
    solver.kernel()
    assert solver.converged
    cc_small = small.e_tot + solver.e_corr + solver.ccsd_t()
    mp2_small = mp2_total(small)
    return {"hf": large.e_tot, "mp2_dz": mp2_small, "cc_dz": cc_small,
            "best": cc_small + mp2_total(large) - mp2_small}


def oh_atoms(bond_ang):
    return f"O 0 0 0; H 0 0 {bond_ang:.8f}"


# Hydrogen: radial finite differences against the Rydberg energy
step = 0.01
radius = step * np.arange(1, 4001)
h_level = eigh_tridiagonal(1 / step**2 - 1 / radius,
                           np.full(radius.size - 1, -0.5 / step**2),
                           select="i", select_range=(0, 0))[0][0]
assert abs(-h_level * HARTREE - RYDBERG) < 3e-3  # grid error of order step^2
ie_h = RYDBERG
E_H = -ie_h / HARTREE

# OH potential curve: bond length, vibration, rotation
center = 0.98
offsets = np.array([-0.10, -0.05, 0.0, 0.05, 0.10])
curve, density = [], None
for shift in offsets:
    point = run_uhf(gto.M(atom=oh_atoms(center + shift), spin=1,
                          basis=DZ, verbose=0), density)
    density = point.make_rdm1()
    curve.append(mp2_total(point))
curve = np.array(curve)
poly = np.poly1d(np.polyfit(offsets / BOHR_ANG, curve - curve[2], 4))
roots = poly.deriv().roots
real_roots = roots[np.abs(roots.imag) < 1e-8].real
x_min = real_roots[np.argmin(np.abs(real_roots))]
bond = center + x_min * BOHR_ANG
assert abs(bond - center) < 0.05
mass_o, mass_h = 15.995, 1.00783
mu = mass_o * mass_h / (mass_o + mass_h) * AMU_ME
omega = np.sqrt(poly.deriv(2)(x_min) / mu) * HARTREE
x = np.linspace(x_min - 0.7, x_min + 0.9, 1601)
dx = x[1] - x[0]
vib = eigh_tridiagonal(1 / (mu * dx**2) + poly(x) - poly(x_min),
                       np.full(x.size - 1, -0.5 / (mu * dx**2)),
                       select="i", select_range=(0, 1))[0] * HARTREE
zpe = vib[0]
assert abs(zpe - omega / 2) < 0.01  # anharmonicity is small, not zero
b_rot = HARTREE / (2 * mu * (bond / BOHR_ANG)**2)

# The three legs at each level of theory
oh = energies(oh_atoms(bond), 0, 1)
o = energies("O 0 0 0", 0, 2)
anion = energies("O 0 0 0", -1, 1)
legs = {}
for level in oh:
    d_level = (o[level] + E_H - oh[level]) * HARTREE
    ea_level = (o[level] - anion[level]) * HARTREE
    legs[level] = (d_level, ea_level, d_level + ie_h - ea_level)
d_e, ea_o, acid_e = legs["best"]
d_hf, ea_hf, acid_hf = legs["hf"]
d_0 = d_e - zpe
acid_0 = d_0 + ie_h - ea_o
basis_change = acid_e - legs["cc_dz"][2]
method_change = legs["cc_dz"][2] - legs["mp2_dz"][2]
assert abs(basis_change) < 0.3
assert ea_hf < 0 < ea_o
assert d_hf < d_e
assert abs(acid_e - acid_hf) < 0.5 * (d_e - d_hf)

# Independent road: electrostatic work of switching off the proton charge
mol = gto.M(atom=oh_atoms(bond), spin=1, basis=DZ, verbose=0)
full = run_uhf(mol)
h_full = full.get_hcore()
with mol.with_rinv_at_nucleus(1):
    inverse_distance = mol.intor("int1e_rinv")
bond_bohr = bond / BOHR_ANG


def scaled_proton(charge, guess):
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    h_scaled = h_full + (1 - charge) * inverse_distance
    mf.get_hcore = lambda *args: h_scaled
    mf.energy_nuc = lambda *args: 8 * charge / bond_bohr
    mf.kernel(dm0=guess)
    assert mf.converged
    dm = mf.make_rdm1()
    slope = 8 / bond_bohr - np.einsum("sij,ji->", dm, inverse_distance)
    return mf.e_tot, slope, dm


nodes, weights = np.polynomial.legendre.leggauss(6)
guess, work = full.make_rdm1(), 0.0
for node, weight in sorted(zip(nodes, weights), reverse=True):
    _, slope, guess = scaled_proton((node + 1) / 2, guess)
    work -= 0.5 * weight * slope * HARTREE
e_anion_same_basis, _, _ = scaled_proton(0.0, guess)
e_o_hf = run_uhf(gto.M(atom="O 0 0 0", spin=2, basis=DZ, verbose=0)).e_tot
d_test = (e_o_hf + E_H - full.e_tot) * HARTREE
ea_test = (e_o_hf - e_anion_same_basis) * HARTREE
cycle_test = d_test + ie_h - ea_test
assert abs(work - cycle_test) < 2e-3  # six-point quadrature
assert abs(work - (d_test + ie_h + ea_test)) > 0.1  # wrong EA sign fails

# Thermal terms: translation from particle-in-a-box levels
T = 298.15
kt = K_EV * T
box = 1e-7
n = np.arange(1, 20001)
level_ratio = const.h**2 * n**2 / (8 * const.m_p * box**2 * const.k * T)
boltz = np.exp(-level_ratio)
wavelength = const.h / np.sqrt(2 * np.pi * const.m_p * const.k * T)
assert abs(np.log(boltz.sum()) - np.log(box / wavelength)) < 2e-3
assert abs((level_ratio * boltz).sum() / boltz.sum() - 0.5) < 2e-3


def rotation(temp):
    """Partition sum and mean energy of a Pi-state rotor above N = 1."""
    number = np.arange(1, 80)
    level = b_rot * (number * (number + 1) - 2)
    weight = (2 * number + 1) * np.exp(-level / (K_EV * temp))
    return weight.sum(), (weight * level).sum() / weight.sum()


def chemical_potential(temp, mass_u, internal):
    mass = mass_u * const.atomic_mass
    density_q = (2 * np.pi * mass * const.k * temp / const.h**2)**1.5
    volume = const.k * temp / 1e5
    return -K_EV * temp * np.log(density_q * volume * internal)


def free_energy(temp):
    z_oh = 4 * rotation(temp)[0]
    return (acid_0 + chemical_potential(temp, mass_o, 6)
            + chemical_potential(temp, const.m_p / const.atomic_mass, 1)
            - chemical_potential(temp, mass_o + mass_h, z_oh))


rot_mean = rotation(T)[1]
assert abs(rot_mean - kt) < 2 * b_rot
assert np.exp(-(vib[1] - vib[0]) / kt) < 1e-6
thermal = 2.5 * kt - rot_mean
d_t = d_0 + thermal
acid_t = d_t + ie_h - ea_o
dt = 0.05
gibbs_helmholtz = -T**2 * (free_energy(T + dt) / (T + dt)
                           - free_energy(T - dt) / (T - dt)) / (2 * dt)
assert abs(gibbs_helmholtz - acid_t) < 1e-5
acid_g = free_energy(T)

# Fine structure from rough level spacings in eV
o_levels, o_weights = np.array([0, 0.020, 0.028]), np.array([5, 3, 1])
ion_levels, ion_weights = np.array([0, 0.022]), np.array([4, 2])
oh_splitting = 0.017


def mean_level(levels, degeneracy, temp=None):
    w = degeneracy if temp is None else degeneracy * np.exp(
        -levels / (K_EV * temp))
    return (w * levels).sum() / w.sum()


fine_shift = oh_splitting / 2 - mean_level(ion_levels, ion_weights)
delta_t = (mean_level(ion_levels, ion_weights, T)
           - mean_level(o_levels, o_weights, T))
mass_shift = ie_h * const.m_e / (const.m_e + const.m_p)
assert max(abs(fine_shift), abs(delta_t), mass_shift) < 0.01

# Film effects: proton binding to water and Born polarization
w_r, w_angle = 0.96, np.radians(104.5)
water = (f"O 0 0 0; H {w_r} 0 0; "
         f"H {w_r*np.cos(w_angle)} {w_r*np.sin(w_angle)} 0")
ion_r, ion_angle = 0.98, np.radians(111.5)
sin_tilt = 2 * np.sin(ion_angle / 2) / np.sqrt(3)
cos_tilt = np.sqrt(1 - sin_tilt**2)
hydronium = "O 0 0 0"
for phi in 2 * np.pi * np.arange(3) / 3:
    hydronium += (f"; H {ion_r*sin_tilt*np.cos(phi)} "
                  f"{ion_r*sin_tilt*np.sin(phi)} {ion_r*cos_tilt}")


def closed_shell_mp2(atom, charge):
    molecule = gto.M(atom=atom, charge=charge, basis=DZ, verbose=0)
    mf = scf.RHF(molecule).run(conv_tol=1e-10)
    assert mf.converged
    return mp2_total(mf)


proton_binding = (closed_shell_mp2(water, 0)
                  - closed_shell_mp2(hydronium, 1)) * HARTREE
eps_film, ion_radius = 3.0, 0.18
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
born = coulomb / (2 * ion_radius) * (1 - 1 / eps_film)


def field_energy(eps):
    a = ion_radius * 1e-9

    def shell(s):
        field = const.e / (4 * np.pi * const.epsilon_0 * eps * (a * s)**2)
        energy_density = 0.5 * eps * const.epsilon_0 * field**2
        return energy_density * 4 * np.pi * (a * s)**2 * a / const.e
    return quad(shell, 1, np.inf)[0]


assert abs(field_energy(1) - field_energy(eps_film) - born) < 1e-6
pair = coulomb / (eps_film * 2 * ion_radius)
film_cost = acid_t - proton_binding - 2 * born - pair
target = 13.0
ea_needed = d_t + ie_h - target
to_kj = const.e * const.N_A / 1000

print("OH -> O- + H+; composite: CCSD(T)/DZ + MP2 (TZ - DZ)")
print(f"Temperature: {T:.2f} K; kT: {kt:.4f} eV")
print(f"OH bond length (MP2, double-zeta): {bond/10:.5f} nm")
print(f"Harmonic quantum of OH (MP2): {omega:.4f} eV")
print(f"Zero-point energy of OH (MP2): {zpe:.4f} eV")
print(f"Anharmonic part of zero-point energy: {zpe-omega/2:.4f} eV")
print(f"Rotational constant of OH: {b_rot:.5f} eV")
print(f"D without zero-point energy: {d_e:.3f} eV")
print(f"D at 0 K: {d_0:.3f} eV")
print(f"IE of H, infinite proton mass: {ie_h:.4f} eV")
print(f"EA of O: {ea_o:.3f} eV")
print(f"Acid energy without zero-point energy: {acid_e:.3f} eV")
print(f"Acid enthalpy at 0 K: {acid_0:.3f} eV")
print(f"Thermal increase to 298.15 K: {thermal:.4f} eV")
print(f"Classical 3kT/2: {1.5*kt:.4f} eV")
print(f"D at 298.15 K: {d_t:.3f} eV")
print(f"Acid enthalpy at 298.15 K: {acid_t:.3f} eV")
print(f"Same, converted: {acid_t*to_kj:.0f} kJ/mol")
print(f"Gibbs-Helmholtz enthalpy: {gibbs_helmholtz:.3f} eV")
print(f"Acid free energy, 298.15 K, 1 bar: {acid_g:.3f} eV")
print(f"Free energy minus enthalpy: {acid_g-acid_t:.3f} eV")
print(f"Hartree-Fock (TZ) D, no zero-point energy: {d_hf:.3f} eV")
print(f"Hartree-Fock (TZ) EA: {ea_hf:.3f} eV")
print(f"Hartree-Fock (TZ) acid energy: {acid_hf:.3f} eV")
print(f"Correlation change in D: {d_e-d_hf:.3f} eV")
print(f"Correlation change in EA: {ea_o-ea_hf:.3f} eV")
print(f"Correlation change in acid energy: {acid_e-acid_hf:.3f} eV")
print("Charge-switching test: Hartree-Fock, double-zeta")
print(f"Test D: {d_test:.4f} eV; test EA: {ea_test:.4f} eV")
print(f"Three-leg acid energy: {cycle_test:.5f} eV")
print(f"Electrostatic work: {work:.5f} eV")
print(f"MP2 basis change in D, DZ to TZ: {d_e-legs['cc_dz'][0]:.3f} eV")
print(f"MP2 basis change in EA, DZ to TZ: {ea_o-legs['cc_dz'][1]:.3f} eV")
print(f"MP2 basis change in acid energy: {basis_change:.3f} eV")
print(f"CCSD(T) minus MP2 acid energy, DZ: {method_change:.3f} eV")
print(f"Finite-proton-mass scale in IE: {mass_shift:.4f} eV")
print(f"Fine-structure shift at 0 K (rough): {fine_shift:.4f} eV")
print(f"Thermal delta, fine structure (rough): {delta_t:.4f} eV")
print(f"Electron-convention mismatch 5kT/2: {2.5*kt:.4f} eV")
print(f"Strong-photoacid enthalpy, rough input: {target:.1f} eV")
print(f"EA needed at the same D: {ea_needed:.2f} eV")
print(f"Film permittivity, rough input: {eps_film:.1f}")
print(f"Ion radius, rough input: {ion_radius:.2f} nm")
print(f"Proton binding to water, MP2, no ZPE: {proton_binding:.2f} eV")
print(f"Born stabilization per ion: {born:.2f} eV")
print(f"Ion-pair attraction at contact: {pair:.2f} eV")
print(f"Rough cost left in film for OH: {film_cost:.1f} eV")
print("all tests passed")
```

It prints:

```
OH -> O- + H+; composite: CCSD(T)/DZ + MP2 (TZ - DZ)
Temperature: 298.15 K; kT: 0.0257 eV
OH bond length (MP2, double-zeta): 0.09747 nm
Harmonic quantum of OH (MP2): 0.4687 eV
Zero-point energy of OH (MP2): 0.2327 eV
Anharmonic part of zero-point energy: -0.0017 eV
Rotational constant of OH: 0.00232 eV
D without zero-point energy: 4.522 eV
D at 0 K: 4.290 eV
IE of H, infinite proton mass: 13.6057 eV
EA of O: 1.334 eV
Acid energy without zero-point energy: 16.794 eV
Acid enthalpy at 0 K: 16.562 eV
Thermal increase to 298.15 K: 0.0416 eV
Classical 3kT/2: 0.0385 eV
D at 298.15 K: 4.331 eV
Acid enthalpy at 298.15 K: 16.603 eV
Same, converted: 1602 kJ/mol
Gibbs-Helmholtz enthalpy: 16.603 eV
Acid free energy, 298.15 K, 1 bar: 16.346 eV
Free energy minus enthalpy: -0.257 eV
Hartree-Fock (TZ) D, no zero-point energy: 2.950 eV
Hartree-Fock (TZ) EA: -0.565 eV
Hartree-Fock (TZ) acid energy: 17.120 eV
Correlation change in D: 1.573 eV
Correlation change in EA: 1.899 eV
Correlation change in acid energy: -0.326 eV
Charge-switching test: Hartree-Fock, double-zeta
Test D: 2.9020 eV; test EA: -0.5198 eV
Three-leg acid energy: 17.02753 eV
Electrostatic work: 17.02753 eV
MP2 basis change in D, DZ to TZ: 0.237 eV
MP2 basis change in EA, DZ to TZ: 0.147 eV
MP2 basis change in acid energy: 0.090 eV
CCSD(T) minus MP2 acid energy, DZ: 0.072 eV
Finite-proton-mass scale in IE: 0.0074 eV
Fine-structure shift at 0 K (rough): 0.0012 eV
Thermal delta, fine structure (rough): -0.0017 eV
Electron-convention mismatch 5kT/2: 0.0642 eV
Strong-photoacid enthalpy, rough input: 13.0 eV
EA needed at the same D: 4.94 eV
Film permittivity, rough input: 3.0
Ion radius, rough input: 0.18 nm
Proton binding to water, MP2, no ZPE: 7.34 eV
Born stabilization per ion: 2.67 eV
Ion-pair attraction at contact: 1.33 eV
Rough cost left in film for OH: 2.6 eV
all tests passed
```
